Second moment of a nearest-neighbour d band averaged over five orbitals, part 2

The problem is the second moment mu2, about the on-site energy e0, of the local density of states of atom 0, averaged over its five real d orbitals. These are the eg orbitals 3z² − r² and x² − y², and the t2g orbitals xy, yz and xz. The basis is orthonormal, the Hamiltonian H is real and symmetric, and one spin channel is treated without spin-orbit coupling. The algebra uses atomic units; the moment formula holds in any energy unit.

Atom 0 has z neighbours at distance d. In the two-centre approximation, hopping about a bond conserves the angular momentum m about it (the selection rule). This leaves the hoppings dds (sigma, m = 0), ddp (pi, m = ±1) and ddd (delta, m = ±2). The matrix of hoppings from orbitals a on atom 0 to orbitals b on neighbour j is T_j. For a bond along the unit vector n it is T(n) = D t Dᵀ, with t = diag(ddd, ddp, dds, ddp, ddd). The orthogonal matrix D has the bond-frame orbitals as its columns. The bond direction drops out of the trace:

Tr(T Tᵀ) = Tr(t²) = dds² + 2 ddp² + 2 ddd². (12)

The second moment is a sum over two-step walks:

mu2 = (1/5) Σ_a Σ_j Σ_b ⟨0 a|(H − e0)|j b⟩ ⟨j b|(H − e0)|0 a⟩.

With a common on-site energy and no mixing on the site, the j = 0 terms vanish. The sum is then (1/5) Σ_j Tr(T_j T_jᵀ), which gives

mu2 = z (dds² + 2 ddp² + 2 ddd²)/5. (15)

For the eight bcc neighbours, each eg orbital has sigma, pi and delta weights 0, 2/3 and 1/3 about every bond. The separate orbital moments are

mu2(eg) = 8 (2 ddp² + ddd²)/3, (18)
mu2(t2g) = 8 (dds²/3 + 2 ddp²/9 + 4 ddd²/9). (19)

The numerical output at the end also lists two earlier checks: integrals between Gaussian d orbitals on two centres, and clusters with random couplings among the neighbours.

### 2.3 Worked example: a bcc d band in the regime of iron

The parameters are rough values chosen for the regime of bcc iron: lattice parameter a = 2.87 angstrom, dds = −0.72 eV, ddp = 0.48 eV and ddd = −0.12 eV. The first-neighbour distance is √3 a/2 = 2.485 angstrom. The sum for one bond is

0.72² + 2 × 0.48² + 2 × 0.12²
= 0.5184 + 0.4608 + 0.0288
= 1.0080 eV².

With z = 8,

mu2 = 8 × 1.0080/5 = 1.6128 eV².

The mean of the squared band energies on a 12 × 12 × 12 mesh is also 1.6128 eV², and the mean band energy is zero relative to e0. Equations (18) and (19) give 1.2672 eV² for eg and 1.8432 eV² for t2g. The moments computed from the band eigenvectors agree with both.

The rms width is √1.6128 = 1.27 eV. To turn it into a full width, a shape must be assumed. For a rectangular density of states 1/W between −W/2 and W/2,

mu2 = (1/W) ∫ E² dE = W²/12, so W = √(12 mu2). (20)

Here W = 4.40 eV, or 0.162 hartree. The computed bands span 4.48 eV on the mesh. This span can be traced to two k points. At k = 0 all eight hopping matrices add with phase 1. Cubic symmetry makes the sum diagonal, and the eg level is

8 (2 ddp/3 + ddd/3) = 8 (0.32 − 0.04) = 2.24 eV.

At k = (2π/a)(1, 0, 0) every first-neighbour phase is −1, and the eg level is −2.24 eV. Their separation is 4.48 eV, the span found on the mesh. The rectangular estimate is about 2% below it for these hoppings. The second moment alone does not fix a band edge, so this agreement should not be assumed for other hopping ratios or structures.

### 2.4 Coordination and surfaces

At fixed hoppings, the rms width is proportional to √z. Consider an ideal bcc (110) surface. Of the eight bond vectors (±1, ±1, ±1)a/2, the two with positive x and y components point out of the crystal and are lost. The surface atom keeps z = 6, so

mu2 = 6 × 1.0080/5 = 1.2096 eV²,

and the ratio of surface to bulk rms width is √(6/8) = 0.866. By this measure, the local d density of states is about 13% narrower than in the bulk. The comparison holds the bond length, the hoppings and the degeneracy of the five on-site energies fixed. A common shift of these energies moves the local band without changing its variance. If relaxation shortens the remaining bonds, the larger hoppings work against the narrowing.

The same scaling shows how bond length competes with coordination. If all three hoppings are assumed to vary as d⁻⁵, then mu2 varies as z d⁻¹⁰. A small relative contraction ε multiplies mu2 by 1 + 10ε to first order.

### 2.5 Corrections from other electronic terms

**Further neighbours.** The second shell of the bcc lattice has six atoms at distance a. With the d⁻⁵ law, its hoppings are smaller by (2.485/2.870)⁵ = 0.487. Since the moment is a sum over bonds, the shell adds

6 × 1.0080 × 0.487²/5 = 0.287 eV²,

which is 17.8% of the first-neighbour value. Under this law the second shell of a bcc metal is a sizeable correction, even though each of its hoppings is only about half as large as in the first shell.

**Splitting on the site.** Let the on-site block be e0 δ_ab + V_ab, with V symmetric and traceless. The term j = 0 in the walk sum no longer vanishes, and it adds Tr(V²)/5. There is no cross term with hopping, since the intermediate states lie on different atoms. A cubic splitting Δ puts the eg levels at +3Δ/5 and the t2g levels at −2Δ/5 relative to their mean. It adds

[2 (3/5)² + 3 (2/5)²] Δ²/5 = 6Δ²/25. (21)

For a rough value Δ = 0.20 eV this is 0.0096 eV², less than 1% of mu2.

**Mixing with s states.** Suppose each neighbour also has an s orbital, orthogonal to the d orbitals. By the selection rule about the bond, it couples to the sigma orbital alone, with hopping sds. The element with orbital a is sds D_aσ, where D_aσ is the sigma column of D. That column has unit length, so the z neighbours add

(1/5) z sds² Σ_a (D_aσ)² = z sds²/5. (22)

With sds = −0.70 eV, a rough value, the addition is 8 × 0.49/5 = 0.784 eV², or 48.6% of mu2. The energy of the s level and the hopping between s orbitals do not enter the second moment.

This large addition should not be read as an equal broadening of the main d band. Consider one d level at zero, coupled by a small element w to one level at energy E_s, with |w| much smaller than |E_s|. To leading order, a fraction (w/E_s)² of the d weight appears near E_s. Its contribution to the second moment is (w/E_s)² E_s² = w², which is the whole addition at this order. The main d level moves by about −w²/E_s, and the square of that shift is smaller by another factor (w/E_s)². In this limit the second moment records a distant tail of d character. In a real transition metal the s band overlaps the d band, so tail and broadening cannot be separated this simply. For the same reason, (20) should not be applied to a moment that contains s-d mixing.

**All three together.** The terms above involve different matrix elements in the row of H that belongs to atom 0, so their squares add:

1.6128 + 0.2870 + 0.7840 + 0.0096 = 2.6934 eV².

Diagonalising the bands with all three terms present gives this value. That calculation used an s level 3.00 eV above the d level and an s-s hopping of −1.00 eV between first neighbours. The rms width of the d-projected density of states rises from 1.27 to 1.64 eV, by 29%.

**Exchange splitting.** In a ferromagnet with a rigid exchange splitting X, the two spin bands are shifted by +X/2 and −X/2. Each keeps its own variance mu2. If both spins are pooled and measured from their common centre, the average of (E ± X/2)² is

mu2 + X²/4, (23)

because the linear terms vanish with the first moment. For a rough X = 2.00 eV the addition is 1.00 eV². It describes the separation of two bands, and it must be left out when the width of one spin band is wanted.

### 2.6 Correction from thermal motion

Let the relative displacement of two neighbours be isotropic, with mean zero and variance s² along each axis. The displacement turns the bond and changes its length. The turning has no effect on Tr(T Tᵀ), by the invariance shown in Part 1. With hoppings proportional to r⁻⁵, the contribution of the bond varies as r⁻¹⁰. Expanding in the displacement and averaging gives

⟨r⁻¹⁰⟩ = d⁻¹⁰ + (s²/2) ∇²r⁻¹⁰ + …, evaluated at r = d.

For a power of r in three dimensions,

∇²r^p = p(p − 1) r^(p−2) + 2p r^(p−2) = p(p + 1) r^(p−2).

With p = −10 the factor is 90, and therefore

⟨mu2⟩/mu2 = 1 + 45 s²/d² (24)

to leading order. Displacements along the bond contribute p(p − 1)/2 = 55 to the factor 45, because a compressed bond gains more than a stretched bond loses. Displacements across the bond lengthen it and contribute p = −10. The first effect is larger, so the sign is positive.

The size of s follows from a Debye estimate. A harmonic mode of frequency ω gives an atom of mass M the variance coth(ω/2k_BT)/(2Mω) per axis, with ħ = 1. This is averaged over the normalised Debye spectrum 3ω²/ω_D³. For two neighbours that move independently the variances add, so s² is twice the averaged value. At 373 K, with a rough Debye temperature of 450 K, the mass of an iron atom and neighbours assumed to move independently, the result is s = 0.10 angstrom. Then

45 × (0.10/2.485)² = 0.073.

Averaging r⁻¹⁰ over a Gaussian distribution of displacements by quadrature gives a ratio of 1.077, against 1.073 from (24). The quadrature points reach about 6s along each axis, far short of the bond length. A Gaussian average without such a limit would diverge at r = 0, where the power law has no meaning, so the expansion in s is asymptotic. For Gaussian displacements the next term is

(s⁴/8) ∇²∇²r⁻¹⁰ → (90 × 132/8) s⁴/d⁴ = 1485 s⁴/d⁴,

which is 0.004 here and accounts for the difference at this precision. With independent motion, the second moment thus rises by about 8% and the rms width by about 4%, relative to the static lattice at the same lattice parameter. Long waves move neighbours together, so the assumption of independent motion is expected to overestimate s. Thermal expansion acts the other way, by lowering the hoppings, and is not included.

### 2.7 Where the formula fails

**Overlapping orbitals.** Let the overlap matrix be 1 + S, with small S between different atoms, and let the Hamiltonian in this basis be e0 + T, with small T. Symmetric orthogonalisation multiplies it on both sides by (1 + S)^(−1/2) ≈ 1 − S/2. To first order in S and T,

(1 − S/2)(e0 + T)(1 − S/2) ≈ e0 + T − e0 S.

The hopping to be used in (15) is therefore T − e0 S, not T. This combination is unchanged when the zero of energy is moved by c, since T becomes T + cS and e0 becomes e0 + c. Using T alone would make the second moment depend on the choice of zero. For large overlaps the full orthogonalised matrix is needed. The size of this effect in iron has not been estimated here.

**Three-centre terms.** Potentials of other atoms can break the axial symmetry of a bond. The hopping matrix can then have more than three independent elements, and (15) no longer holds in general. The sum (1/5) Σ_j Tr(T_j T_jᵀ) still holds in an orthonormal basis with a common on-site energy. For a Hamiltonian obtained from localised orbitals of a band calculation, this sum over all neighbours is the appropriate form for the d-d part, with the on-site term Tr(V²)/5 added. If the basis also contains s or p orbitals, the squares of their hoppings to the d orbitals add to the moment, as in (22). On a site of low symmetry, such as a surface atom, elements between s or p and d orbitals of the same atom can also be nonzero, and their squares add in the same way. Three-centre terms have not been sized for the example either.

**Quantities beyond the second moment.** Skewness, gaps and band edges depend on higher moments, where the signs of the hoppings and the closed loops of the lattice matter. The second moment also says nothing direct about conductivity, which depends on the states at the Fermi level, their velocities and their scattering.

### 2.8 The model beside real conductor metals

Iron is a bcc transition metal at room temperature, with a lattice parameter close to the one used here and a d band roughly 5 eV wide. The model width of 4.40 eV is of that size, but the hoppings were chosen for this regime and the agreement is not a prediction. Of the corrections estimated here for a single spin band, the largest is s-d mixing, which raises the second moment by about half for the rough coupling used. The second shell adds about 18%, and motion at 373 K, a temperature reached in working circuits, adds about 8% if neighbours are taken to move independently, which probably overestimates the effect. Iron serves here as a conductor with a partly filled d band; it is not the usual wiring metal. In copper, which is widely used for interconnects, the d band is filled and lies below the Fermi level, so its width is not a direct measure of how well the metal conducts. For fcc copper, the formula with z = 12 and copper's own hoppings gives the nearest-neighbour d-d part of the second moment in the two-centre approximation; s-d mixing adds to it. In a hexagonal metal such as cobalt or ruthenium, the twelve nearest atoms generally form two groups at slightly different distances, and the sum over bonds replaces the single factor z. The full set of computed values is in the numerical output below.

Values computed for the example and the checks

```
Gaussian d-orbital integral test
sigma integral: 0.253452 hartree
pi integral: -0.084502 hartree
delta integral: -0.031524 hartree
sum of 25 squared oblique integrals: 0.08050627 hartree^2
sigma^2 + 2 pi^2 + 2 delta^2: 0.08050627 hartree^2
Rough bcc iron-like example
lattice parameter: 2.87 angstrom
first-neighbour distance: 2.485 angstrom
dds: -0.72 eV
ddp: 0.48 eV
ddd: -0.12 eV
squared-hopping sum per bond: 1.0080 eV^2
first moment from bands: 0.0000 eV
second moment from bands: 1.6128 eV^2
second moment from formula: 1.6128 eV^2
eg orbital moment: 1.2672 eV^2
t2g orbital moment: 1.8432 eV^2
rms width: 1.2700 eV
rectangular-band width: 4.3993 eV
rectangular-band width: 0.1617 hartree
band extent on k mesh: 4.4800 eV
bcc cluster, z=8, second moment: 1.6128 eV^2
fcc cluster, z=12, second moment: 2.4192 eV^2
surface cluster, z=6, second moment: 1.2096 eV^2
random cluster, z=7, second moment: 1.4112 eV^2
(110) surface/bulk rms-width ratio: 0.8660
Neglected effects, rough inputs
second-neighbour distance: 2.870 angstrom
second/first hopping ratio: 0.4871
second-neighbour addition: 0.2870 eV^2
second-neighbour addition / mu2: 17.8 %
s-d hopping: -0.70 eV
s-s hopping: -1.00 eV
s level above d level: 3.00 eV
s-d addition: 0.7840 eV^2
s-d addition / mu2: 48.6 %
crystal splitting: 0.20 eV
crystal-field addition: 0.0096 eV^2
combined d moment, these three included: 2.6934 eV^2
combined d rms width: 1.6412 eV
exchange splitting: 2.00 eV
pooled-spin exchange addition: 1.0000 eV^2
temperature: 373 K
Debye temperature: 450 K
relative displacement rms per axis: 0.0999 angstrom
thermal moment ratio, quadrature: 1.0768
thermal moment ratio, leading order: 1.0727
```
